# First-order orbitals and density when the overlap operator changes: a program that tests the result

```python
"""Result under test: for H psi_n = eps_n S psi_n with S-orthonormal orbitals,
the parallel-transport gauge (Hermitian occupied block) gives
    A_mn = <psi_m|S0|psi1_n> = -1/2 <psi_m|S1|psi_n>   (m, n occupied),
and this block contributes to the first-order density.
H0, S0: operators at zero perturbation; H1, S1: their first derivatives;
psi1: first derivative of an orbital; D = sum_n |psi_n><psi_n|.
Model: two wells in one dimension, each with a projector beta, a nonlocal
strength and an augmentation charge q; the perturbation moves atom 1.
Hartree atomic units; orbitals are stored as psi(x_i)*sqrt(dx).
"""
import numpy as np
from scipy.linalg import eigh

POSITIONS = np.array([-0.9, 0.9])
DEPTHS = np.array([2.5, 2.0])
WELL_WIDTH = 0.8
BETA_WIDTH = 0.5
AUG_WIDTH = 0.4
NONLOCAL = np.array([0.5, 0.5])
AUG_CHARGES = np.array([0.3, 0.3])
HALF_RANGE = 12.0
NOCC = 2
STEP = 2e-3


def derivative(function, h=STEP):
    """Fourth-order central difference at zero."""
    return (8 * (function(h) - function(-h))
            - function(2 * h) + function(-2 * h)) / (12 * h)


def model(shift, dx, charges=AUG_CHARGES):
    """Operators with atom 1 displaced by shift, and analytic derivatives."""
    half = int(round(HALF_RANGE / dx))
    index = np.arange(-half, half + 1)
    x = index * dx
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    kinetic = kinetic / (2 * dx**2)
    centers = POSITIONS + np.array([shift, 0.0])
    r = x[:, None] - centers[None, :]
    wells = -DEPTHS * np.exp(-r**2 / (2 * WELL_WIDTH**2))
    beta = np.exp(-r**2 / (2 * BETA_WIDTH**2))
    beta *= np.sqrt(dx) / (np.pi * BETA_WIDTH**2)**0.25
    aug = charges * np.exp(-r**2 / (2 * AUG_WIDTH**2))
    aug /= np.sqrt(2 * np.pi) * AUG_WIDTH
    H = kinetic + np.diag(wells.sum(axis=1)) + (beta * NONLOCAL) @ beta.T
    S = np.eye(len(x)) + (beta * charges) @ beta.T
    b = beta[:, 0]
    b1 = r[:, 0] / BETA_WIDTH**2 * b
    pair1 = np.outer(b1, b) + np.outer(b, b1)
    H1 = np.diag(r[:, 0] / WELL_WIDTH**2 * wells[:, 0]) + NONLOCAL[0] * pair1
    S1 = charges[0] * pair1
    aug1 = r[:, 0] / AUG_WIDTH**2 * aug[:, 0]
    return dict(x=x, H=H, S=S, beta=beta, aug=aug, H1=H1, S1=S1,
                b1=b1, aug1=aug1, dx=dx)


def density(D, m):
    """Augmented density of a density matrix, two electrons per orbital."""
    weights = np.einsum('ia,ij,ja->a', m['beta'], D, m['beta'])
    return 2 * (np.diag(D) / m['dx'] + m['aug'] @ weights)


def align(C, C0, S0):
    """Rotate C so that C0^dagger S0 C is Hermitian and positive."""
    W, _, Vh = np.linalg.svd(C0.conj().T @ S0 @ C)
    return C @ (Vh.conj().T @ W.conj().T)


def empty_response(C, eps, nocc, H1, S1):
    """Part of psi1 in the empty space, by a sum over states."""
    occ, emp = C[:, :nocc], C[:, nocc:]
    rhs = H1 @ occ - (S1 @ occ) * eps[:nocc]
    gaps = eps[None, :nocc] - eps[nocc:, None]
    return emp @ ((emp.conj().T @ rhs) / gaps)


def analyse(dx):
    """Formula side: occupied block of S1 and the three density parts."""
    m = model(0.0, dx)
    eps, C = eigh(m['H'], m['S'])
    atom1 = np.argmin(abs(m['x'] - POSITIONS[0]))
    C = C * np.where(C[atom1] < 0, -1.0, 1.0)
    occ = C[:, :NOCC]
    S1_occ = occ.T @ m['S1'] @ occ
    emp1 = empty_response(C, eps, NOCC, m['H1'], m['S1'])
    n_occ = density(-occ @ S1_occ @ occ.T, m)
    n_emp = density(emp1 @ occ.T + occ @ emp1.T, m)
    p = m['beta'][:, 0] @ occ
    p1 = m['b1'] @ occ
    n_exp = 2 * (m['aug1'] * (p @ p) + m['aug'][:, 0] * 2 * (p @ p1))
    return m, eps, occ, S1_occ, emp1, n_occ, n_emp, n_exp


# --- general complex matrices with a degenerate occupied pair ---
rng = np.random.default_rng(7)
size, nocc_g = 8, 3


def random_complex():
    return rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))


Cg = np.eye(size) + 0.08 * random_complex()
eps_g = np.array([-1.0, -1.0, -0.6, 0.5, 0.8, 1.1, 1.5, 2.0])
Sg = np.linalg.inv(Cg @ Cg.conj().T)
Sg = (Sg + Sg.conj().T) / 2
Hg = Sg @ (Cg * eps_g) @ Cg.conj().T @ Sg
Hg = (Hg + Hg.conj().T) / 2
R1, R2 = random_complex(), random_complex()
Hg1, Sg1 = 0.05 * (R1 + R1.conj().T), 0.05 * (R2 + R2.conj().T)
Og = Cg[:, :nocc_g]


def general_orbitals(lam):
    vectors = eigh(Hg + lam * Hg1, Sg + lam * Sg1)[1][:, :nocc_g]
    return align(vectors, Og, Sg)


def general_D(lam):
    vectors = eigh(Hg + lam * Hg1, Sg + lam * Sg1)[1][:, :nocc_g]
    return vectors @ vectors.conj().T


Sg1_occ = Og.conj().T @ Sg1 @ Og
emp_g = empty_response(Cg, eps_g, nocc_g, Hg1, Sg1)
psi1_g = derivative(general_orbitals)
err_block_g = abs(Og.conj().T @ Sg @ psi1_g + Sg1_occ / 2).max()
err_psi_g = abs(psi1_g - (emp_g - Og @ Sg1_occ / 2)).max()
D1_g = (-Og @ Sg1_occ @ Og.conj().T
        + emp_g @ Og.conj().T + Og @ emp_g.conj().T)
err_D_g = abs(derivative(general_D) - D1_g).max()
assert max(err_block_g, err_psi_g, err_D_g) < 1e-7
assert abs(Sg1_occ).max() > 1e-2

# --- ultrasoft model: finite differences against the formulas ---
DX = 0.15
m0, eps, occ, S1_occ, emp1, n_occ, n_emp, n_exp = analyse(DX)
x, S0 = m0['x'], m0['S']
n1 = n_occ + n_emp + n_exp


def occupied(shift, charges=AUG_CHARGES):
    m = model(shift, DX, charges)
    return eigh(m['H'], m['S'])[1][:, :NOCC], m


def parallel_orbitals(shift):
    return align(occupied(shift)[0], occ, S0)


def eigen_orbitals(shift):
    C = occupied(shift)[0]
    return C * np.sign(np.diag(occ.T @ S0 @ C))


def moved_D(shift):
    C = occupied(shift)[0]
    return C @ C.T


def moved_density(shift):
    C, m = occupied(shift)
    return density(C @ C.T, m)


err_H1 = abs(derivative(lambda s: model(s, DX)['H']) - m0['H1']).max()
err_S1 = abs(derivative(lambda s: model(s, DX)['S']) - m0['S1']).max()
assert max(err_H1, err_S1) < 1e-7

psi1_par = derivative(parallel_orbitals)
A_par = occ.T @ S0 @ psi1_par
err_block = abs(A_par + S1_occ / 2).max()
err_psi = abs(psi1_par - (emp1 - occ @ S1_occ / 2)).max()
assert max(err_block, err_psi) < 1e-7

psi1_eig = derivative(eigen_orbitals)
A_eig = occ.T @ S0 @ psi1_eig
H1_occ = occ.T @ m0['H1'] @ occ
A12 = (H1_occ[0, 1] - eps[1] * S1_occ[0, 1]) / (eps[1] - eps[0])
A21 = (H1_occ[1, 0] - eps[0] * S1_occ[1, 0]) / (eps[0] - eps[1])
assert abs(A_eig[0, 1] - A12) < 1e-7 and abs(A_eig[1, 0] - A21) < 1e-7
assert abs((A_eig + A_eig.T) / 2 + S1_occ / 2).max() < 1e-7

norm_par = np.sum(psi1_par * (S0 @ psi1_par))
norm_eig = np.sum(psi1_eig * (S0 @ psi1_eig))
anti_norm = np.sum(((A_eig - A_eig.T) / 2)**2)
assert abs(norm_eig - norm_par - anti_norm) < 1e-6
assert norm_eig > norm_par

D1_block = occ.T @ S0 @ derivative(moved_D) @ S0 @ occ
assert abs(D1_block + S1_occ).max() < 1e-7

n1_fd = derivative(moved_density)
err_full = abs(n1_fd - n1).max()
err_without = abs(n1_fd - n_emp - n_exp).max()
assert err_full < 1e-7
assert err_without > 1e-3

trace = np.trace(S1_occ)
q_occ, q_emp, q_exp = [part.sum() * DX for part in (n_occ, n_emp, n_exp)]
electrons = density(occ @ occ.T, m0).sum() * DX
assert abs(electrons - 2 * NOCC) < 1e-9
assert abs(q_occ + 2 * trace) < 1e-9 and abs(q_exp - 2 * trace) < 1e-9
assert abs(q_emp) < 1e-9 and abs(trace) > 1e-4

# --- norm-conserving limit: no augmentation charge, so S1 = 0 ---
none = np.zeros(2)
occ_nc, m_nc = occupied(0.0, none)
psi1_nc = derivative(lambda s: align(occupied(s, none)[0], occ_nc, m_nc['S']))
block_nc = abs(occ_nc.T @ psi1_nc).max()
assert block_nc < 1e-7

# --- special case: imaginary antisymmetric S1 with real orbitals ---
ba, bb = m0['beta'].T
S1_imag = 0.1j * (np.outer(ba, bb) - np.outer(bb, ba))
block_imag = occ.T @ S1_imag @ occ
n_imag = density(-occ @ block_imag @ occ.T, m0)
assert abs(block_imag).max() > 1e-3 and abs(n_imag).max() < 1e-12

# --- finer grid ---
fine = analyse(0.10)
points = [POSITIONS[0], 0.0, POSITIONS[1]]
rows = [np.argmin(abs(x - p)) for p in points]
rows_fine = [np.argmin(abs(fine[0]['x'] - p)) for p in points]
grid_change = abs(fine[3] - S1_occ).max()
for coarse_part, fine_part in zip((n_occ, n_emp, n_exp), fine[5:8]):
    change = abs(coarse_part[rows] - fine_part[rows_fine]).max()
    grid_change = max(grid_change, change)
assert grid_change < 1e-6

print("Atom positions (bohr):", POSITIONS)
print("Well depths (hartree):", DEPTHS)
print("Widths of well, projector, augmentation (bohr):",
      WELL_WIDTH, BETA_WIDTH, AUG_WIDTH)
print("Nonlocal strengths (hartree):", NONLOCAL)
print("Augmentation charges q (dimensionless):", AUG_CHARGES)
print(f"Grid spacing {DX} bohr, half range {HALF_RANGE} bohr")
print(f"Finite-difference step {STEP} bohr")
print("Lowest three eigenvalues (hartree):", np.round(eps[:3], 6))
print(f"Electrons in augmented density: {electrons:.6f}")
for i in range(NOCC):
    for j in range(NOCC):
        print(f"m={i+1} n={j+1} (1/bohr): S1 {S1_occ[i, j]:.6f}, "
              f"-S1/2 {-S1_occ[i, j]/2:.6f}, "
              f"A parallel {A_par[i, j]:.6f}, A eigen {A_eig[i, j]:.6f}")
print(f"Largest error of A = -S1/2 (1/bohr): {err_block:.1e}")
print(f"Sum <psi1|S0|psi1>, parallel gauge (1/bohr^2): {norm_par:.6f}")
print(f"Sum <psi1|S0|psi1>, eigenstate gauge (1/bohr^2): {norm_eig:.6f}")
print(f"Squared norm of anti-Hermitian part (1/bohr^2): {anti_norm:.6f}")
print("First-order density (electrons/bohr^2):")
for p, i in zip(points, rows):
    print(f"x={p:.1f} bohr: occupied {n_occ[i]:.6f}, empty {n_emp[i]:.6f}, "
          f"explicit {n_exp[i]:.6f}, sum {n1[i]:.6f}, "
          f"finite diff. {n1_fd[i]:.6f}")
print(f"Largest |n1| (electrons/bohr^2): {abs(n1).max():.6f}")
print(f"Largest error of full n1 (electrons/bohr^2): {err_full:.1e}")
print(f"Largest error without occupied part (electrons/bohr^2): "
      f"{err_without:.6f}")
print(f"Trace of occupied S1 block (1/bohr): {trace:.6f}")
print(f"Integrated occupied part (electrons/bohr): {q_occ:.6f}")
print(f"Integrated empty part, magnitude (electrons/bohr): {abs(q_emp):.1e}")
print(f"Integrated explicit part (electrons/bohr): {q_exp:.6f}")
print(f"Norm-conserving limit, largest |A| (1/bohr): {block_nc:.1e}")
print(f"Imaginary S1 case, largest |S1_mn| (1/bohr): "
      f"{abs(block_imag).max():.6f}")
print(f"Imaginary S1 case, largest density part (electrons/bohr^2): "
      f"{abs(n_imag).max():.1e}")
print(f"Complex matrices, error of block (dimensionless): {err_block_g:.1e}")
print(f"Complex matrices, error of D1 (dimensionless): {err_D_g:.1e}")
print(f"Largest change on 0.10 bohr grid (atomic units): {grid_change:.1e}")
print("verified")
```

It prints:

```
Atom positions (bohr): [-0.9  0.9]
Well depths (hartree): [2.5 2. ]
Widths of well, projector, augmentation (bohr): 0.8 0.5 0.4
Nonlocal strengths (hartree): [0.5 0.5]
Augmentation charges q (dimensionless): [0.3 0.3]
Grid spacing 0.15 bohr, half range 12.0 bohr
Finite-difference step 0.002 bohr
Lowest three eigenvalues (hartree): [-1.385952 -0.770429 -0.366546]
Electrons in augmented density: 4.000000
m=1 n=1 (1/bohr): S1 0.171209, -S1/2 -0.085605, A parallel -0.085605, A eigen -0.085605
m=1 n=2 (1/bohr): S1 -0.053925, -S1/2 0.026962, A parallel 0.026962, A eigen 0.568304
m=2 n=1 (1/bohr): S1 -0.053925, -S1/2 0.026962, A parallel 0.026962, A eigen -0.514379
m=2 n=2 (1/bohr): S1 -0.167430, -S1/2 0.083715, A parallel 0.083715, A eigen 0.083715
Largest error of A = -S1/2 (1/bohr): 5.6e-12
Sum <psi1|S0|psi1>, parallel gauge (1/bohr^2): 0.476124
Sum <psi1|S0|psi1>, eigenstate gauge (1/bohr^2): 1.062226
Squared norm of anti-Hermitian part (1/bohr^2): 0.586101
First-order density (electrons/bohr^2):
x=-0.9 bohr: occupied 0.026931, empty 0.254762, explicit 0.007539, sum 0.289231, finite diff. 0.289231
x=0.0 bohr: occupied -0.194993, empty 0.432700, explicit 0.170219, sum 0.407926, finite diff. 0.407926
x=0.9 bohr: occupied 0.000130, empty 0.487649, explicit 0.000171, sum 0.487950, finite diff. 0.487950
Largest |n1| (electrons/bohr^2): 1.018771
Largest error of full n1 (electrons/bohr^2): 8.4e-11
Largest error without occupied part (electrons/bohr^2): 0.197544
Trace of occupied S1 block (1/bohr): 0.003779
Integrated occupied part (electrons/bohr): -0.007559
Integrated empty part, magnitude (electrons/bohr): 1.2e-15
Integrated explicit part (electrons/bohr): 0.007559
Norm-conserving limit, largest |A| (1/bohr): 2.4e-12
Imaginary S1 case, largest |S1_mn| (1/bohr): 0.056998
Imaginary S1 case, largest density part (electrons/bohr^2): 1.8e-17
Complex matrices, error of block (dimensionless): 3.0e-13
Complex matrices, error of D1 (dimensionless): 2.4e-13
Largest change on 0.10 bohr grid (atomic units): 1.4e-11
verified
```
